# Why excitons drift to the stretched side of a bent nanowire

**Q:** I bend a direct-gap nanowire into a circular arc. Before we discuss excitons, what strain have I put into it?

**A:** Let $z$ run along the wire and let $x$ point from its centre line towards the stretched side. Call the curvature $\kappa$, the inverse of the bend radius. I take small strains, a circular cross-section of radius $R$, free side surfaces, and a hexagonal crystal with its axis along the wire. The displacement is

$$u_x=-\tfrac{\kappa}{2}\left[z^2+\nu(x^2-y^2)\right],\quad u_y=-\nu\kappa xy,\quad u_z=\kappa xz .$$

Differentiation gives

$$\varepsilon_{zz}=\kappa x,\qquad \varepsilon_{xx}=\varepsilon_{yy}=-\nu\kappa x .$$

The shears cancel: $2\varepsilon_{xz}=-\kappa z+\kappa z=0$, $2\varepsilon_{xy}=\nu\kappa y-\nu\kappa y=0$, and both terms of $\varepsilon_{yz}$ vanish.

The sideways stress is

$$\sigma_{xx}=\sigma_{yy}=\left[C_{13}-\nu(C_{11}+C_{12})\right]\kappa x ,$$

which vanishes if $\nu=C_{13}/(C_{11}+C_{12})$. The sides are then free of traction. The remaining stress, $\sigma_{zz}\propto x$, does not vary along $z$, so the forces balance at every point. Its integral over the section is zero, so the wire is bent but not pulled.

**Q:** How does this strain become an energy potential?

**A:** Each band edge shifts in proportion to a small strain, provided that it stays separate from other bands. With an axial coefficient $\Xi_\parallel$ and a transverse one $\Xi_\perp$,

$$\delta E=\Xi_\parallel\varepsilon_{zz}+\Xi_\perp(\varepsilon_{xx}+\varepsilon_{yy})=(\Xi_\parallel-2\nu\Xi_\perp)\kappa x .$$

Write the bracket as $\Xi_c$ for the conduction edge and $\Xi_v$ for the valence edge. The gap shifts by $\Xi\kappa x$, with $\Xi=\Xi_c-\Xi_v$. If tension lowers the gap, $\Xi<0$, and the gap falls steadily from the compressed surface to the stretched one.

Uniform curvature also makes this profile the same all along the wire. If $\kappa$ varied slowly with $z$, the energy $-|\Xi|\kappa(z)x$ would add an axial force $|\Xi|x\,d\kappa/dz$.

**Q:** An exciton is neutral and contains two particles. Why should it follow the gap, and not one of the band edges?

**A:** Because its two parts are pushed separately and the pair carries the sum. A hole has energy $-E_v$, so the forces along $x$ are

$$F_e=-\Xi_c\kappa,\qquad F_h=+\Xi_v\kappa,\qquad F_e+F_h=-\Xi\kappa=|\Xi|\kappa\equiv F .$$

Take parabolic bands with masses $m_e$ and $m_h$, and $M=m_e+m_h$. Let $X$ be the centre of mass and $\xi=x_e-x_h$, so that $x_e=X+(m_h/M)\xi$ and $x_h=X-(m_e/M)\xi$. Then

$$-F_ex_e-F_hx_h=-(F_e+F_h)X-f_\xi\,\xi,\qquad f_\xi=\frac{F_em_h-F_hm_e}{M}.$$

The kinetic energy separates into the same two coordinates, and the attraction depends on the relative position alone. The centre of mass therefore moves in $U=-FX$. From here on I write $x$ for $X$.

A uniform transverse electric field $\mathcal E$ adds $-e\mathcal E$ to $F_e$ and $+e\mathcal E$ to $F_h$. It drops out of the sum and changes only the internal force $f_\xi$.

**Q:** Doesn't $f_\xi$ pull the pair apart?

**A:** Not while $|f_\xi|a_X$ is much smaller than $E_b$, where $a_X$ is the exciton Bohr radius and $E_b$ the binding energy. It then only polarizes the pair, and the energy can be found for a hydrogen-like exciton. Measure length in exciton Bohr radii $a_X$ and energy in $2E_b$. The perturbation is $-\phi\,\xi$ with $\phi=f_\xi a_X/(2E_b)$. The first-order state $\psi_1$ must satisfy $(H_0-E_0)\psi_1=\phi\,\xi\,\psi_0$, with $\psi_0\propto e^{-r}$.

Try $\psi_1=\phi\,\xi(\alpha+\beta r)\psi_0$. The left side becomes

$$\phi\,\psi_0\left[(\alpha-2\beta)\frac{\xi}{r}+2\beta\,\xi\right],$$

so $\beta=\tfrac12$ and $\alpha=1$. Using $\langle r^2\rangle=3$ and $\langle r^3\rangle=\tfrac{15}{2}$, the second-order energy is

$$-\phi^2\left\langle \xi^2\left(1+\tfrac r2\right)\right\rangle=-\phi^2\left(\tfrac{3}{3}+\tfrac{15}{12}\right)=-\tfrac94\phi^2 .$$

In ordinary units this is $-\tfrac94(f_\xi a_X)^2/(2E_b)$. It does not depend on $X$, so it adds no force on the exciton as a whole.

**Q:** Give me numbers. How strong is the force in a plausible wire?

**A:** I use round model parameters in the rough regime of a bent ZnO nanowire: $R=100$ nm, a surface strain of 1%, and $\nu=0.3$. The curvature is $0.01/(100\ \text{nm})=10^{-4}\ \text{nm}^{-1}$, a bend radius of 10 µm.

For the conduction edge I choose $\Xi_\parallel=-4.5$ eV and $\Xi_\perp=-2.5$ eV; for the valence edge, $-1$ eV and zero. Then

$$\Xi_c=-4.5+2(0.3)(2.5)=-3\ \text{eV},\quad \Xi_v=-1\ \text{eV},\quad \Xi=-2\ \text{eV}.$$

The electron force is 0.3 meV/nm and the hole force is $-0.1$ meV/nm. A free hole would be pushed towards the compressed side, yet the bound pair feels $+0.2$ meV/nm. The gap is 20 meV lower at the stretched surface than on the centre line.

With $m_e=0.3\,m_0$, $m_h=0.6\,m_0$ and a dielectric constant of 7, the reduced mass is $0.2\,m_0$, which gives $E_b=55.5$ meV and $a_X=1.85$ nm. The polarization energy is about $-0.004$ meV, negligible here.

**Q:** Where would the excitons sit if they lived long enough to settle?

**A:** Treat them as a dilute gas with diffusion constant $D$ at temperature $T$. The flux is

$$\mathbf J=-D\left(\nabla n-\frac{F}{k_BT}\,n\,\hat{\mathbf x}\right),$$

where the drift term follows from the Einstein relation. Zero flux gives $n\propto e^{Fx/k_BT}$. Define $f=FR/k_BT$, the energy drop across one radius in thermal units. In polar coordinates with $u=r/R$,

$$Z=\int e^{fx/R}\,dA=2\pi R^2\int_0^1u\,I_0(fu)\,du=2\pi R^2\frac{I_1(f)}{f},$$

where $I_m$ are modified Bessel functions. The mean position is $R\,d\ln Z/df$. Since $I_1'=I_2+I_1/f$,

$$\langle x\rangle=R\left(\frac{I_1'}{I_1}-\frac1f\right)=R\,\frac{I_2(f)}{I_1(f)} .$$

For small $f$ this is $Rf/4$; for large $f$ it approaches $R$.

At 80 K, $k_BT=6.89$ meV, so $f=20/6.89=2.90$ and $\langle x\rangle=56$ nm. The stretched half holds 92% of the excitons. The density ratio between the two extreme edges is $e^{2f}\approx330$. For this wire at 80 K, $f=1$ needs a surface strain of about 0.34%.

**Q:** Mine recombine before they settle. Is the direction still guaranteed?

**A:** Yes, under three conditions: they are created uniformly over the section, they share one lifetime $\tau$, and the surface reflects them. A common lifetime removes the same fraction everywhere, so we can follow the normalized density $p$ of the survivors born at one moment. Let $\mathcal A$ be the area of the section and define

$$\Phi=\int p\left[\frac{U}{k_BT}+\ln(p\mathcal A)\right]dA .$$

The flux of $p$ is $-Dp\,\nabla(U/k_BT+\ln p)$. Differentiate $\Phi$ in time, use $\partial_tp=-\nabla\cdot\mathbf J$, and integrate by parts. No flux crosses the surface, so

$$\frac{d\Phi}{dt}=-D\int p\left|\nabla\left(\frac{U}{k_BT}+\ln p\right)\right|^2dA\le0 .$$

At birth $p=1/\mathcal A$. The logarithm is then zero and the mean of $U=-Fx$ vanishes, so $\Phi=0$. The gradient in the integral is not zero at birth, so $\Phi<0$ at every later time:

$$\frac{f\langle x\rangle}{R}>\int p\ln(p\mathcal A)\,dA\ge0 .$$

The last inequality follows from $\ln v\ge1-1/v$ with $v=p\mathcal A$, because $\int(p-1/\mathcal A)\,dA=0$. Under steady excitation the population is an average over ages with weight $e^{-t/\tau}/\tau$, so its mean position is positive too.

In physical terms, a uniform cloud already has the largest possible entropy. It can change only by losing entropy, and it must pay for that by lowering its mean energy. In a linear potential, lower energy means displacement towards the stretched side.

**Q:** That fixes the sign. How far do they get in a finite lifetime?

**A:** For a weak force there is a closed answer. Let $g=F/k_BT$, $L=\sqrt{D\tau}$ and $s=R/L$. For a uniform generation rate $G$, write $n=G\tau(1+\delta)$. The steady equation is

$$D\nabla\cdot(\nabla n-gn\hat{\mathbf x})-\frac n\tau+G=0 .$$

To first order in $g$ the drift of the uniform part has no divergence, which leaves $\nabla^2\delta=\delta/L^2$. The force enters through the no-flux condition $\partial_r\delta=g\cos\theta$ at $r=R$. The regular solution is

$$\delta=\frac{gL}{I_1'(s)}\,I_1(r/L)\cos\theta .$$

Average $x=r\cos\theta$ with this density. The angular integral gives $\pi$, and $\int_0^R r^2I_1(r/L)\,dr=LR^2I_2(s)$, so

$$\langle x\rangle=\frac{gL}{R^2I_1'(s)}\,LR^2I_2(s)=\frac{F}{k_BT}\,L^2\,\frac{I_2(s)}{I_1'(s)} .$$

For long life, $s\to0$, $I_2\to s^2/8$ and $I_1'\to\tfrac12$, which recovers $FR^2/4k_BT$. For short life the Bessel ratio tends to one. The displacement is then $FD\tau/k_BT$, the drift velocity times the lifetime. It vanishes if the excitons cannot move, so the potential alone does not cause accumulation.

**Q:** And for the wire at 80 K, where the force is not weak?

**A:** There I solve the steady equation numerically, expanding the density in polynomials up to total degree 16 on the disc. With $D=1$ cm²/s and $\tau=100$ ps, $L=100$ nm, equal to the radius. The result is:

| Quantity | Steady state | Equilibrium |
|---|---:|---:|
| $\langle x\rangle$ | 46 nm | 56 nm |
| Share in stretched half | 85% | 92% |
| Edge density ratio | 64 | 331 |

The edge ratio suffers most from the finite lifetime, because new excitons keep appearing on the compressed side. The mean local gap shift is $-0.2\times46.3=-9.3$ meV. A uniform population would have zero mean shift, so the mean energy of emission that follows the local gap would be about 9 meV lower. The peak need not shift by the same amount, because the excitons are spread unevenly over the section.

**Q:** Can I do the experiment at room temperature?

**A:** With the same $D$ and $\tau$, $f$ falls to 0.77 at 300 K and the numerical displacement is 14.7 nm. The weak-force formula gives 15.0 nm, about 2% above it. But at the pair density taken below, most pairs are no longer bound.

In equilibrium the chemical potentials of electron and hole add up to that of the exciton. For ideal gases whose spin degeneracies are 2, 2 and 4, the degeneracy factors cancel, and

$$\frac{n_en_h}{n_X}=\left(\frac{\mu k_BT}{2\pi\hbar^2}\right)^{3/2}e^{-E_b/k_BT},$$

where $\mu$ is the reduced mass and $n_X$ the exciton density. At a total pair density of $10^{16}$ cm⁻³ the ionized share is 7% at 80 K and 93% at 300 K. The 14.7 nm therefore describes a minority.

Free carriers need a separate argument. Suppose that the wire is undoped, that the carriers settle, and that their screening length is much shorter than $R$, so that $n_e\approx n_h$. An internal electrostatic potential $\varphi$ gives

$$n_e\propto e^{(F_ex+e\varphi)/k_BT},\qquad n_h\propto e^{(F_hx-e\varphi)/k_BT}.$$

Multiplying the two removes $\varphi$ and leaves $n_e\approx n_h\propto e^{Fx/2k_BT}$. The direction is the same, but the exponent is half as large. At $10^{16}$ cm⁻³ this limit is not reached. The screening length of the free carriers is 23 nm at 300 K, a quarter of $R$, so the electrons move further than this law says and the holes less. At 80 K, with fewer free carriers, it is 45 nm, and the holes stay near the centre line.

**Q:** My surfaces are not perfect, and my laser enters from one side. What happens then?

**A:** Both break the conditions of the general proof, so I sized them with the same numerical method at 80 K, with $D$ and $\tau$ unchanged. A surface recombination velocity of $10^4$ cm/s reduces the displacement from 46 to 43 nm and leaves 76% of the population found with a reflecting surface. At $10^5$ cm/s the values are 28 nm and 31%. The stretched surface attracts excitons and also destroys them.

For the light I use a rough picture: parallel rays enter on the compressed side and decay with an absorption length of 100 nm, without wave effects. With a surface that reflects excitons, the mean birth position is $-23$ nm. The steady mean is still $+42$ nm. With a sufficiently short lifetime it would stay negative, because the excitons would recombine where they were born.

**Q:** How close is this model to an actual ZnO wire?

**A:** The binding energy near 55 meV and the net gap slope near $-2$ eV are of the right rough size for ZnO. The split of that slope between the two bands is illustrative. A 1% strain is large for bulk crystals but reasonable for thin wires. Diffusion constants and lifetimes vary widely between samples, so the 46 nm belongs to the chosen pair of values. Real wires break the assumption of a reflecting surface; in the stronger case above that lowers the displacement to 28 nm and costs about two thirds of the excitons.

ZnO is also piezoelectric. In pure bending the polarization points along $z$ and depends only on $x$, so it leaves no bound charge inside the wire or on its sides, only at the ends. A wire bent by a load at its end also carries shear strain, and a transverse piezoelectric field then appears.

Doping sets another limit. If surface charge depletes the whole wire of carriers, the donors left behind create a radial field that grows towards the surface. For the 100 nm radius and $10^{16}$ donors per cm³, the potential energy of a charge at the surface changes by 2.4 meV over one exciton Bohr radius. The pair is then only polarized, and the second-order formula gives a pull towards the surface worth about 0.1 meV, small beside the 20 meV from bending. At $10^{17}$ the change is 24 meV, nearly half the binding energy, and the formula no longer applies. A hydrogen-like pair near the surface would break up in well under a picosecond, long before it could recombine. For a fully depleted wire of this radius, the model therefore needs light doping. Even then, the radial field draws free electrons towards the axis and free holes towards the surface. This favours ionization. At $10^{16}$ donors per cm³ the bare potential drop from axis to surface is 65 meV, more than the binding energy, and the equilibrium ionized share at 80 K rises well above 7%. It stays near 7% only for donor densities several times smaller.

**Q:** When does "approximately linear" itself fail?

**A:** It can fail when another valence band, one that shifts differently with strain, comes too close. In the example, put a second band 40 meV below the first and let their separation change by 2 eV per unit strain, or 20 meV at the surface. Adding its Boltzmann weight to the equilibrium density changes $\langle x\rangle$ by less than 1%, whichever side brings the bands together. This estimate assumes that the two bands do not mix. Mixing would also curve the band edge where they approach each other, and the change could then be larger.

A zinc-blende crystal such as GaAs is different, because its top valence level is fourfold degenerate. For a wire along a cube axis, with the spin-orbit split-off band far away, the shape-changing strain acts through

$$b\sum_i\varepsilon_{ii}\left(J_i^2-\tfrac54\right)=b(1+\nu)\varepsilon\left(J_z^2-\tfrac54\right),\qquad \varepsilon=\kappa x ,$$

where $b$ is the shear deformation potential and $J_i$ are spin-$\tfrac32$ matrices with $\sum_iJ_i^2=\tfrac{15}{4}$. The last bracket equals $\pm1$, so one pair of states always rises, whatever the sign of $\varepsilon$. With a volume coefficient $a_g$ for the gap,

$$\delta E_g=a_g(1-2\nu)\varepsilon-|b|(1+\nu)|\varepsilon| .$$

The potential has a kink on the neutral plane. For round values $a_g=-8$ eV, $b=-2$ eV and $\nu=0.3$, the slope is $-3.2-2.6=-5.8$ eV under tension and $-3.2+2.6=-0.6$ eV under compression. The stretched side still has the lower gap, but the compressed half is almost flat. Such a small slope is sensitive to the split-off band. In GaAs that band lies 0.34 eV down, and under compression it pushes the top level up by roughly $2[b(1+\nu)\varepsilon]^2/(0.34\ \text{eV})$, or 4 meV at 1% strain. This cancels most of the 6 meV rise, and beyond about 0.8% compression the gap starts to fall again. The linear form holds on that side only for smaller strains. If $|b|(1+\nu)$ exceeded $|a_g|(1-2\nu)$, the gap would fall towards both surfaces, and some excitons would collect on the compressed side as well.
